\section*{Why dispersion forces leave a liquid surface without a bending rigidity}

A ripple of wavevector $q$ on a liquid--vapour interface costs free energy. Dividing out the factor $q^2$ that comes from the added area leaves a tension $\gamma(q)$. This guide derives $\gamma(q)$ for a sharp interface between phases whose molecules attract each other as $-C_6/r^6$ at long range, and shows that its expansion in $q$ contains the term $q^2\ln q$. At each stop marked \textbf{Predict}, write down your own answer before reading on.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item Liquid and vapour coexist. They have number densities $\rho_l>\rho_v$, the same temperature, the same chemical potential $\mu$ and the same pressure $p$. Write $\Delta\rho=\rho_l-\rho_v$. There is no gravity.
\item The grand potential is the mean-field functional
\begin{equation}
\Omega[\rho]=\int d^3r\,\bigl[f(\rho)-\mu\rho\bigr]+\frac12\iint d^3r\,d^3r'\,w(|\mathbf r-\mathbf r'|)\,\rho(\mathbf r)\rho(\mathbf r').
\label{eq:omega}
\end{equation}
The local function $f$ contains the entropy and the repulsive cores, and $w$ is the attraction.
\item The attraction is smooth and bounded. At large distance $w(r)=-C_6/r^6+O(r^{-8})$, with $C_6>0$.
\item The density jumps from $\rho_l$ to $\rho_v$ at the height $z=h(\mathbf R)$, where $\mathbf R=(x,y)$. Liquid lies below. The jump stays sharp when the surface is deformed.
\item The height differences are small compared with the length $\sigma$ over which $w$ varies near its core.
\end{enumerate}

The system is laterally periodic with projected area $S$, and the two bulk phases extend far from the interface. The in-plane transform is
\begin{equation}
u_2(q)=\int d^2R\;w(R)\,e^{-i\mathbf q\cdot\mathbf R}=2\pi\int_0^\infty R\,w(R)\,J_0(qR)\,dR .
\label{eq:u2}
\end{equation}
Here both molecules sit at the same height, so that $r=R$. The second form follows from the angular integral, which gives the Bessel function $J_0$.

\subsection*{2. Isolating the surface energy}

\textbf{Predict.} Which pairs of points can contribute to the excess energy of an interface: pairs within one phase, or pairs in opposite phases?

Use the identity $\rho\rho'=\frac12\rho^2+\frac12\rho'^2-\frac12(\rho-\rho')^2$ in \eqref{eq:omega}. With $w_0=\int d^3r\,w(r)$, which converges under premise 3, this gives
\begin{equation}
\Omega=\int d^3r\Bigl[f(\rho)-\mu\rho+\frac12 w_0\rho^2\Bigr]-\frac14\iint d^3r\,d^3r'\,w\,(\rho-\rho')^2 .
\end{equation}
In a uniform phase the last term vanishes, so the square bracket equals $-p$. By premise 1 it has this value in both phases, and by premise 4 no other densities occur. The excess over the bulk value $-pV$ is therefore
\begin{equation}
\Omega_{\rm ex}=-\frac14\iint d^3r\,d^3r'\,w(|\mathbf r-\mathbf r'|)\,\bigl[\rho(\mathbf r)-\rho(\mathbf r')\bigr]^2 .
\label{eq:excess}
\end{equation}
The answer is pairs in opposite phases. Each such pair carries the factor $(\Delta\rho)^2$.

\subsection*{3. Counting pairs in two columns}

Take two vertical columns at $\mathbf R$ and $\mathbf R'$, with surface heights $h$ and $h'$. Let $R$ now denote their lateral distance, $s=h'-h$, and write $w(R,t)$ for $w(\sqrt{R^2+t^2})$.

Suppose first that the point in column $\mathbf R$ is liquid, $z<h$, and the point in column $\mathbf R'$ is vapour, $z'>h'$. For a fixed separation $t=z'-z$, the height $z$ runs from $h'-t$ to $h$. This interval has length $t-s$ and exists for $t>s$. Exchanging the roles of the columns replaces $s$ by $-s$. The sum over both cases is
\begin{equation}
J(R,s)=\int_s^\infty (t-s)\,w(R,t)\,dt+\int_{-s}^\infty (t+s)\,w(R,t)\,dt ,
\end{equation}
and \eqref{eq:excess} becomes
\begin{equation}
\Omega_{\rm ex}=-\frac{(\Delta\rho)^2}{4}\iint d^2R\,d^2R'\;J(|\mathbf R-\mathbf R'|,\,h'-h).
\label{eq:columns}
\end{equation}

\textbf{Predict.} Does $J$ have a term linear in $s$?

The boundary terms vanish on differentiation, because each integrand is zero at its own lower limit:
\begin{equation}
\frac{\partial J}{\partial s}=\int_{-s}^{s}w(R,t)\,dt,\qquad
\frac{\partial^2J}{\partial s^2}=2\,w(R,s).
\end{equation}
The first derivative is zero at $s=0$, so there is no linear term. Since $J$ is even in $s$,
\begin{equation}
J(R,s)=2\int_0^\infty t\,w(R,t)\,dt+w(R)\,s^2+O(s^4).
\label{eq:J}
\end{equation}
The attraction enters the quadratic term at equal heights. This is why the two-dimensional transform \eqref{eq:u2} will appear.

\subsection*{4. The flat surface}

For $s=0$ the energy per area is
\begin{equation}
\gamma_0=-\frac{(\Delta\rho)^2}{2}\int d^2R\int_0^\infty t\,w(R,t)\,dt .
\end{equation}
Set $R=r\sin\theta$ and $t=r\cos\theta$ with $0<\theta<\pi/2$. Then $R\,t\,dR\,dt=r^3\sin\theta\cos\theta\,dr\,d\theta$, and the angular integral equals $1/2$. Hence
\begin{equation}
\gamma_0=-\frac{\pi}{2}(\Delta\rho)^2\int_0^\infty r^3\,w(r)\,dr .
\label{eq:flat}
\end{equation}

\subsection*{5. The rippled surface}

Let $h=a\cos(\mathbf q\cdot\mathbf R)$. With a constant tension $\gamma$, the area added at order $a^2$ would cost $\frac12\gamma|\nabla h|^2$ per projected area. Its average is $\frac14\gamma q^2a^2$. The wavevector-dependent tension is accordingly defined by
\begin{equation}
\frac{\Omega_{\rm ex}}{S}=\gamma_0+\frac14\,\gamma(q)\,q^2a^2+O(a^4).
\label{eq:def}
\end{equation}

\textbf{Predict.} What is the average of $(h'-h)^2$ over the surface when the two columns are a fixed vector $\mathbf R$ apart?

Expanding the square gives two mean squares, $a^2/2$ each, minus twice the correlation $\frac12a^2\cos(\mathbf q\cdot\mathbf R)$. The average is $a^2[1-\cos(\mathbf q\cdot\mathbf R)]$. Inserting this and \eqref{eq:J} into \eqref{eq:columns}, the quadratic part is
\begin{equation}
-\frac{(\Delta\rho)^2a^2}{4}\int d^2R\,w(R)\,[1-\cos(\mathbf q\cdot\mathbf R)]
=\frac{(\Delta\rho)^2a^2}{4}\,[u_2(q)-u_2(0)].
\end{equation}
Comparison with \eqref{eq:def} yields
\begin{equation}
\boxed{\,q^2\gamma(q)=(\Delta\rho)^2\,[u_2(q)-u_2(0)]\,}
\label{eq:main}
\end{equation}

As a check, let $q\to0$. Then $J_0(qR)-1\to-q^2R^2/4$, and the bound $|J_0(x)-1|\le x^2/4$ permits the limit under the integral, since $\int R^3|w|\,dR$ converges. The result is \eqref{eq:flat}, so $\gamma(0)=\gamma_0$.

\subsection*{6. Where the Taylor series breaks}

\textbf{Predict.} The next term of $J_0(qR)$ is $q^4R^4/64$. Multiply it by $2\pi R\,w(R)$ and integrate. What happens at large $R$?

With $w\simeq-C_6/R^6$ the integrand is $-(\pi/32)\,C_6q^4/R$, whose integral diverges logarithmically. The Taylor expansion of $J_0$ is usable for $R$ below about $1/q$, which suggests integrating from $\sigma$ to $1/q$:
\begin{equation}
-\frac{\pi}{32}C_6q^4\ln\frac{1}{q\sigma}=\frac{\pi}{32}C_6q^4\ln(q\sigma).
\end{equation}
This cutoff argument predicts a term $q^2\ln q$ in $\gamma(q)$. The next two sections prove it.

\subsection*{7. A reference attraction that can be transformed in closed form}

Choose
\begin{equation}
w_{\rm ref}(r)=-\frac{C_6}{(r^2+\sigma^2)^3},
\label{eq:ref}
\end{equation}
which satisfies premise 3. Write the power as an integral over Gaussians,
\begin{equation}
\frac1{(R^2+\sigma^2)^3}=\frac12\int_0^\infty t^2e^{-t(R^2+\sigma^2)}\,dt .
\end{equation}
The two-dimensional transform of $e^{-tR^2}$ is $(\pi/t)\,e^{-q^2/4t}$. Therefore
\begin{equation}
u_2(q)=-\frac{\pi C_6}{2}\int_0^\infty t\,e^{-t\sigma^2-q^2/4t}\,dt
=-\frac{\pi C_6q^2}{4\sigma^2}\,K_2(q\sigma).
\end{equation}
The last step uses $\int_0^\infty t\,e^{-\alpha t-\beta/t}dt=2(\beta/\alpha)K_2(2\sqrt{\alpha\beta})$ for positive $\alpha,\beta$, where $K_2$ is the modified Bessel function. At $q=0$ the integral gives $u_2(0)=-\pi C_6/(2\sigma^4)$. With $x=q\sigma$, \eqref{eq:main} becomes
\begin{equation}
\gamma(q)=\frac{\pi C_6(\Delta\rho)^2}{4\sigma^2}\left[\frac{2}{x^2}-K_2(x)\right].
\label{eq:closed}
\end{equation}

\textbf{Predict.} The bracket contains two terms that diverge as $x\to0$. What must their difference tend to?

The series of $K_2$ about the origin is
\begin{equation}
K_2(x)=\frac2{x^2}-\frac12-\frac{x^2}{8}\left[\ln\frac x2+C_E-\frac34\right]+O(x^4\ln x),
\end{equation}
with Euler's constant $C_E$. The divergences cancel and the bracket in \eqref{eq:closed} tends to $1/2$. Thus
\begin{align}
\gamma_0&=\frac{\pi C_6(\Delta\rho)^2}{8\sigma^2},\label{eq:g0}\\
\gamma(q)&=\gamma_0+\frac{\pi}{32}C_6(\Delta\rho)^2q^2\left[\ln\frac{q\sigma}2+C_E-\frac34\right]+O(q^4\ln q).
\label{eq:series}
\end{align}

\subsection*{8. The logarithm does not depend on the core}

\textbf{Predict.} Replace $w_{\rm ref}$ by another attraction with the same $C_6$. Which of these can change: $\gamma_0$, the coefficient of $q^2\ln q$, the coefficient of $q^2$?

Let $\delta w=w-w_{\rm ref}$. The $r^{-6}$ tails cancel, so $\delta w=O(r^{-8})$ and $\int_0^\infty R^5|\delta w|\,dR$ converges. The function $J_0(x)$ is the angular average of $\cos(x\cos\theta)$. From $|\cos y-1+y^2/2|\le y^4/24$ and the average $3/8$ of $\cos^4\theta$,
\begin{equation}
\left|J_0(x)-1+\frac{x^2}{4}\right|\le\frac{x^4}{64}.
\end{equation}
By dominated convergence the transform of $\delta w$ then has an ordinary expansion through fourth order:
\begin{equation}
\delta u_2(q)-\delta u_2(0)=-\frac{\pi q^2}{2}\int_0^\infty R^3\delta w\,dR+\frac{\pi q^4}{32}\int_0^\infty R^5\delta w\,dR+o(q^4).
\end{equation}
After division by $q^2$, the first term shifts $\gamma_0$ and the second shifts the coefficient of $q^2$. Neither contains a logarithm. For every attraction obeying premise 3,
\begin{equation}
\boxed{\,\gamma(q)=\gamma_0+\frac{\pi}{32}\,C_6(\Delta\rho)^2\,q^2\ln(q\sigma)+O(q^2)\,}
\label{eq:result}
\end{equation}
Changing the length $\sigma$ inside the logarithm alters the $O(q^2)$ term alone.

\subsection*{9. What this says about bending}

Define the apparent rigidity
\begin{equation}
\kappa(q)=\frac{\gamma(q)-\gamma_0}{q^2}.
\end{equation}
A surface with a bending rigidity $\kappa$ has the energy density $\frac12\gamma_0|\nabla h|^2+\frac12\kappa(\nabla^2h)^2$ at quadratic order, hence $\gamma(q)=\gamma_0+\kappa q^2$. It requires $\kappa(q)$ to approach a finite limit as $q\to0$.

\textbf{Predict.} What is the limit here, and with which sign?

Equation \eqref{eq:result} gives $\kappa(q)=(\pi/32)C_6(\Delta\rho)^2\ln(q\sigma)+O(1)$, which tends to $-\infty$. Under the stated premises no finite bending rigidity exists, and at sufficiently small nonzero $q$ the tension lies below $\gamma_0$.

\subsection*{10. Replacing $C_6$ by the Hamaker constant}

Let two liquid half-spaces face each other across a vapour gap of width $D\gg\sigma$. In \eqref{eq:excess}, compare this arrangement with two isolated surfaces. Pairs with one point in each liquid body no longer join opposite phases, so their contribution drops out of the energy of both surfaces. The interaction per area is
\begin{equation}
-C_6(\Delta\rho)^2\int_D^\infty(t-D)\,dt\int_0^\infty\frac{2\pi R\,dR}{(R^2+t^2)^3}
=-\frac{\pi C_6(\Delta\rho)^2}{12D^2}.
\end{equation}
The inner integral is $\pi/(2t^4)$, and the weight $t-D$ counts the pairs at vertical separation $t$. The Hamaker constant $A_H$ is defined by writing this energy as $-A_H/(12\pi D^2)$. Consequently
\begin{equation}
A_H=\pi^2C_6(\Delta\rho)^2,
\qquad
\gamma_0=\frac{A_H}{8\pi\sigma^2},
\qquad
\kappa(q)\simeq\frac{A_H}{32\pi}\left[\ln\frac{q\sigma}{2}+C_E-\frac34\right],
\label{eq:hamaker}
\end{equation}
where the last two relations hold for the reference attraction \eqref{eq:ref}.

\subsection*{11. Numerical illustration: a model of liquid octane}

The model liquid has the attraction \eqref{eq:ref}, an assumed Hamaker constant $A_H=300$ meV and an assumed core length $\sigma=0.3$ nm. The results below belong to this model. From \eqref{eq:hamaker},
\begin{equation}
\gamma_0=133\ \mathrm{meV/nm^2}=0.0212\ \mathrm{J/m^2}.
\end{equation}

Take a ripple of wavelength $\lambda=2\pi/q=10$ nm. Then $q\sigma=0.188$, the square bracket in \eqref{eq:hamaker} equals $-2.53$, and its prefactor is $A_H/(32\pi)=2.98$ meV. The expansion gives $\kappa=-7.56$ meV, while the closed form \eqref{eq:closed} gives $-7.59$ meV. By the closed form the tension at this wavelength is lower than $\gamma_0$ by $2.26$ per cent.

\textbf{Predict.} If the wavelength is doubled, does the apparent rigidity settle down?

Doubling $\lambda$ subtracts $\ln2$ from the bracket, so $\kappa$ changes by $-A_H\ln2/(32\pi)=-2.07$ meV at leading order. The closed form gives:

\begin{center}
\begin{tabular}{ccc}
$\lambda$ (nm) & $\gamma_0-\gamma(q)$ (meV/nm$^2$) & $\kappa(q)$ (meV)\\ \hline
$10$ & $3.00$ & $-7.59$\\
$20$ & $0.952$ & $-9.64$\\
$40$ & $0.289$ & $-11.7$
\end{tabular}
\end{center}

The tension approaches $\gamma_0$ down the table, while the apparent rigidity becomes more negative with each doubling, as the logarithm in \eqref{eq:result} requires.